# Orbital overlap, pi-band edges and the Dirac velocity in graphene: test program

```python
"""
Result under test: honeycomb pi bands with nearest-neighbour overlap,
    E = (eps + p*t*w) / (1 + p*s*w),  p = +1 (lower band), -1 (upper band).
For eps = 0 the outer band edges are 3t/(1+3s) and -3t/(1-3s), at Gamma,
and the Dirac velocity sqrt(3)*a*|t|/(2*hbar) does not depend on s.
Symbols: t hopping (eV), s overlap, eps site energy (eV), a lattice
constant (nm), w modulus of the sum of three neighbour phases,
q wavevector measured from the corner K of the Brillouin zone (1/nm).
"""
import numpy as np
from scipy.linalg import eigh
from scipy import constants

t, s, a = -3.033, 0.129, 0.25
d = a / np.sqrt(3)
hbar_eVs = constants.hbar / constants.e
neighbours = d * np.array([[1, 0], [-0.5, np.sqrt(3) / 2],
                           [-0.5, -np.sqrt(3) / 2]])
K = np.array([0, 4 * np.pi / (3 * a)])
M = np.array([2 * np.pi / (np.sqrt(3) * a), 0])
Gamma = np.zeros(2)


def phase_sum(k):
    return np.exp(1j * neighbours @ k).sum()


def bands(k, overlap=s, eps=0.0, hop=t):
    """Lower and upper energy by numerical diagonalization."""
    f = phase_sum(k)
    H = np.array([[eps, hop * f], [hop * np.conj(f), eps]])
    S = np.array([[1, overlap * f], [overlap * np.conj(f), 1]])
    return eigh(H, S, eigvals_only=True)


def formula(w, p, eps=0.0):
    return (eps + p * t * w) / (1 + p * s * w)


# Real-space periodic cluster, neighbours found from distances alone
N = 6
a1 = a * np.array([np.sqrt(3) / 2, 0.5])
a2 = a * np.array([np.sqrt(3) / 2, -0.5])
cells = [i * a1 + j * a2 for i in range(N) for j in range(N)]
sites = np.array(cells + [c + neighbours[0] for c in cells])
adjacency = np.zeros((2 * N * N, 2 * N * N))
for i in (-1, 0, 1):
    for j in (-1, 0, 1):
        diff = sites[None] - sites[:, None] + N * (i * a1 + j * a2)
        adjacency += np.abs(np.linalg.norm(diff, axis=2) - d) < 1e-8
assert np.all(adjacency.sum(axis=1) == 3)
S_cluster = np.eye(2 * N * N) + s * adjacency
levels = eigh(t * adjacency, S_cluster, eigvals_only=True)
angles = 2 * np.pi * np.arange(N) / N
w_allowed = np.array([abs(1 + np.exp(1j * x) + np.exp(1j * y))
                      for x in angles for y in angles])
predicted = np.sort(np.r_[formula(w_allowed, 1), formula(w_allowed, -1)])
assert np.allclose(levels, predicted, atol=1e-10)
E_low, E_high = 3 * t / (1 + 3 * s), -3 * t / (1 - 3 * s)
assert abs(levels[0] - E_low) < 1e-10
assert abs(levels[-1] - E_high) < 1e-10
assert np.sum(np.abs(levels) < 1e-9) == 4  # two corners, two states each

# Norm factors of in-phase and out-of-phase states; positive overlap matrix
in_phase = np.ones(2 * N * N)
out_phase = np.r_[np.ones(N * N), -np.ones(N * N)]
norm_in = in_phase @ S_cluster @ in_phase / (2 * N * N)
norm_out = out_phase @ S_cluster @ out_phase / (2 * N * N)
assert abs(norm_in - (1 + 3 * s)) < 1e-12
assert abs(norm_out - (1 - 3 * s)) < 1e-12
assert abs(np.linalg.eigvalsh(S_cluster)[0] - norm_out) < 1e-10
assert norm_out > 0

# Random wavevectors: energies ordered by w and inside the Gamma edges
rng = np.random.default_rng(4)
samples = rng.uniform(-30, 30, (2000, 2))
w_samples = np.array([abs(phase_sum(k)) for k in samples])
E_samples = np.array([bands(k) for k in samples])[np.argsort(w_samples)]
assert np.all(np.diff(E_samples[:, 0]) < 1e-10)
assert np.all(np.diff(E_samples[:, 1]) > -1e-10)
assert E_samples.min() > E_low - 1e-10
assert E_samples.max() < E_high + 1e-10

# Slopes and quadratic shifts near K, in several directions
slope = np.sqrt(3) / 2 * a * abs(t)
shift_coefficient = 0.75 * s * abs(t) * a**2
directions = [np.array([np.cos(x), np.sin(x)])
              for x in np.linspace(0, 2 * np.pi, 7, endpoint=False)]
q_small, q_shift = 1e-4, 1e-3


def numerical_slopes(overlap, eps=0.0, hop=t):
    return np.array([(bands(K + q_small * u, overlap, eps, hop) - eps)
                     / q_small for u in directions])


slopes_s = numerical_slopes(s)
slopes_0 = numerical_slopes(0.0)
# The tolerance covers the curvature of the bands over the finite step
for values in (slopes_s, slopes_0):
    assert np.allclose(values, [-slope, slope], rtol=2e-5)
shifts = np.array([(bands(K + q_shift * u) - bands(K + q_shift * u, 0.0))
                   / q_shift**2 for u in directions])
assert np.allclose(shifts, shift_coefficient, rtol=5e-4)

# Nonzero site energy: at fixed hopping, and as a mere change of energy zero
eps_test = 1.0
slopes_eps = numerical_slopes(s, eps_test)
slope_eps = np.sqrt(3) / 2 * a * abs(t - s * eps_test)
assert np.allclose(slopes_eps, [-slope_eps, slope_eps], rtol=2e-5)
slopes_zero = numerical_slopes(s, eps_test, t + s * eps_test)
assert np.allclose(slopes_zero, [-slope, slope], rtol=2e-5)


def speed(slope_eVnm):
    return slope_eVnm * 1e-9 / hbar_eVs


print(f"hopping t = {t:.3f} eV")
print(f"overlap s = {s:.3f} (no unit)")
print(f"lattice constant a = {a:.2f} nm")
print(f"neighbour distance d = {d:.5f} nm")
print(f"3t = {3 * t:.3f} eV")
print(f"norm factor, in-phase state at Gamma = {norm_in:.3f} (no unit)")
print(f"norm factor, out-of-phase state at Gamma = {norm_out:.3f} (no unit)")
for name, k in (("Gamma", Gamma), ("M", M), ("K", K)):
    low, high = bands(k) + 0.0
    low0, high0 = bands(k, 0.0) + 0.0
    print(f"{name}: w = {abs(phase_sum(k)):.3f} (no unit)")
    print(f"{name}: with overlap {low:z.3f} and {high:z.3f} eV")
    print(f"{name}: without overlap {low0:z.3f} and {high0:z.3f} eV")
print(f"lower band width = {-levels[0]:.3f} eV")
print(f"upper band width = {levels[-1]:.3f} eV")
print(f"total width = {levels[-1] - levels[0]:.3f} eV")
print(f"hbar*v from formula = {slope:.4f} eV nm")
print(f"v from formula = {speed(slope):.4e} m/s")
print(f"v numerical, with overlap = {speed(slopes_s[:, 1].mean()):.4e} m/s")
print(f"v numerical, no overlap = {speed(slopes_0[:, 1].mean()):.4e} m/s")
print(f"coefficient of q^2 shift = {shift_coefficient:.5f} eV nm^2")
print(f"q^2 shift coefficient, numerical = {shifts.mean():.5f} eV nm^2")
for q in (0.1, 0.5, 1.0, 2.0):
    k = K + np.array([q, 0])
    w = abs(phase_sum(k))
    assert abs(w - 2 * np.sin(np.sqrt(3) * a * q / 4)) < 1e-12
    low, high = bands(k)
    high0 = bands(k, 0.0)[1]
    print(f"q = {q:.1f} 1/nm: w = {w:.5f} (no unit)")
    print(f"  with overlap {low:.5f} and {high:.5f} eV")
    print(f"  no overlap +/-{high0:.5f} eV; linear +/-{slope * q:.5f} eV")
    print(f"  mean of the two bands with overlap {(low + high) / 2:.5f} eV")
print(f"test site energy = {eps_test:.1f} eV")
print(f"t - s*eps at fixed t = {t - s * eps_test:.3f} eV")
print(f"v at fixed t = {speed(slopes_eps[:, 1].mean()):.4e} m/s")
print(f"hopping after change of energy zero = {t + s * eps_test:.3f} eV")
print(f"v after change of zero = {speed(slopes_zero[:, 1].mean()):.4e} m/s")
print("all tests passed")
```

It prints:

```
hopping t = -3.033 eV
overlap s = 0.129 (no unit)
lattice constant a = 0.25 nm
neighbour distance d = 0.14434 nm
3t = -9.099 eV
norm factor, in-phase state at Gamma = 1.387 (no unit)
norm factor, out-of-phase state at Gamma = 0.613 (no unit)
Gamma: w = 3.000 (no unit)
Gamma: with overlap -6.560 and 14.843 eV
Gamma: without overlap -9.099 and 9.099 eV
M: w = 1.000 (no unit)
M: with overlap -2.686 and 3.482 eV
M: without overlap -3.033 and 3.033 eV
K: w = 0.000 (no unit)
K: with overlap 0.000 and 0.000 eV
K: without overlap 0.000 and 0.000 eV
lower band width = 6.560 eV
upper band width = 14.843 eV
total width = 21.404 eV
hbar*v from formula = 0.6567 eV nm
v from formula = 9.9765e+05 m/s
v numerical, with overlap = 9.9765e+05 m/s
v numerical, no overlap = 9.9765e+05 m/s
coefficient of q^2 shift = 0.01834 eV nm^2
q^2 shift coefficient, numerical = 0.01834 eV nm^2
q = 0.1 1/nm: w = 0.02165 (no unit)
  with overlap -0.06548 and 0.06585 eV
  no overlap +/-0.06567 eV; linear +/-0.06567 eV
  mean of the two bands with overlap 0.00018 eV
q = 0.5 1/nm: w = 0.10820 (no unit)
  with overlap -0.32365 and 0.33282 eV
  no overlap +/-0.32817 eV; linear +/-0.32833 eV
  mean of the two bands with overlap 0.00458 eV
q = 1.0 1/nm: w = 0.21608 (no unit)
  with overlap -0.63761 and 0.67417 eV
  no overlap +/-0.65538 eV; linear +/-0.65666 eV
  mean of the two bands with overlap 0.01828 eV
q = 2.0 1/nm: w = 0.42964 (no unit)
  with overlap -1.23466 and 1.37955 eV
  no overlap +/-1.30309 eV; linear +/-1.31333 eV
  mean of the two bands with overlap 0.07244 eV
test site energy = 1.0 eV
t - s*eps at fixed t = -3.162 eV
v at fixed t = 1.0401e+06 m/s
hopping after change of energy zero = -2.904 eV
v after change of zero = 9.9765e+05 m/s
all tests passed
```
